# Why Hematite's Néel Vector Reorients: Single-Ion against Dipolar Anisotropy: verification in Python

```python
"""Morin reorientation of a collinear antiferromagnet with S = 5/2.
Result under test: F(plane) - F(axis) = K_s*Q - K_d*m**2 per ion, where
  m   = sublattice magnetization / saturation value,
  Q   = <3 S_n^2 - S(S+1)> / (S(2S-1)), n = direction of the Neel vector,
  K_s = single-ion constant at T = 0 (favours the c axis),
  K_d = dipolar constant at T = 0 (favours the basal plane).
Q/m^2 falls from 1 (cold) to 24/35 (at T_N), so the sign changes once
if and only if 24/35 < r = K_d/K_s < 1.
y = molecular-field energy per unit spin / kT, w = cosh(y).
Energies in meV per ion, lengths in nm, temperatures in K.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

S = 2.5
G_FACTOR = 2.0
T_N = 950.0
A_HEX, C_HEX, Z_IRON = 0.50, 1.37, 0.355
R_RATIO = 0.98
KB = const.k / const.e * 1e3
MU_B = const.physical_constants["Bohr magneton"][0]
levels = np.arange(-S, S + 1)


# ---------- thermal averages of one ion, by explicit sums ----------
def moments(y):
    weight = np.exp(y * (levels - S))
    weight /= weight.sum()
    m = weight @ levels / S
    q = weight @ (3 * levels**2 - S * (S + 1)) / (S * (2 * S - 1))
    return m, q


def field_at(T):
    """Self-consistent y below T_N."""
    slope = T * (S + 1) / (3 * T_N)
    return brentq(lambda y: moments(y)[0] - slope * y, 1e-3, 1.01 / slope,
                  xtol=1e-13)


def ratio_at(T):
    m, q = moments(field_at(T))
    return q / m**2


def local_power(y, h=0.01):
    m1, q1 = moments(y - h)
    m2, q2 = moments(y + h)
    return np.log(q2 / q1) / np.log(m2 / m1)


# ---------- closed form of Q/m^2 and its monotonic fall ----------
u, ws = sp.symbols("u w", positive=True)      # u = exp(y/2)
odd = [-5, -3, -1, 1, 3, 5]                   # twice the spin projection
Z = sum(u**k for k in odd)
m_sym = sum(sp.Rational(k, 5) * u**k for k in odd) / Z
q_sym = sum((sp.Rational(3 * k * k, 4) - sp.Rational(35, 4)) * u**k
            for k in odd) / (10 * Z)
closed = (20 * (4 * ws**2 - 1) * (5 * ws + 2) * (ws + 1)
          / (20 * ws**2 + 16 * ws - 1)**2)
assert sp.cancel(q_sym / m_sym**2
                 - closed.subs(ws, (u**2 + u**-2) / 2)) == 0
slope_poly = 80*ws**4 + 248*ws**3 + 336*ws**2 + 266*ws + 71
assert sp.cancel(sp.diff(closed, ws)
                 - 20 * slope_poly / (20*ws**2 + 16*ws - 1)**3) == 0
low_limit = closed.subs(ws, 1)
m_small, q_small = moments(1e-2)
assert abs(q_small / m_small**2 - float(low_limit)) < 1e-4
assert abs(local_power(12.0) - 3) < 1e-3
assert abs(local_power(0.02) - 2) < 1e-3

# ---------- spin matrices and the angular law of the single-ion term ----------
Sz = np.diag(levels)
raise_el = np.sqrt(S * (S + 1) - levels[:-1] * (levels[:-1] + 1))
Sx = (np.diag(raise_el, 1) + np.diag(raise_el, -1)) / 2
for angle in (0.4, 1.1):
    energy, vec = np.linalg.eigh(np.cos(angle) * Sz + np.sin(angle) * Sx)
    p = np.exp(1.7 * energy)
    p /= p.sum()
    sz2 = np.sum(p * np.sum(vec * (Sz @ Sz @ vec), axis=0))
    p0 = np.exp(1.7 * levels)
    p0 /= p0.sum()
    drop = p0 @ levels**2 - sz2
    assert abs(drop - S*(S - 0.5)*moments(1.7)[1]*np.sin(angle)**2) < 1e-10


# ---------- dipolar constant of the corundum-type iron lattice ----------
cell = np.array([[A_HEX, 0, 0], [-A_HEX / 2, A_HEX * np.sqrt(3) / 2, 0],
                 [0, 0, C_HEX]])
volume = abs(np.linalg.det(cell))
dip_unit = (const.mu_0 / (4 * np.pi) * (G_FACTOR * S * MU_B)**2
            / 1e-27 / const.e * 1e3)


def iron_sites(z):
    """Sites folded into one cell; spin sign alternates from layer to layer."""
    frac, sign = [], []
    for shift in ((0, 0, 0), (2/3, 1/3, 1/3), (1/3, 2/3, 2/3)):
        for height in (z, 0.5 - z, -z, 0.5 + z):
            level = shift[2] + height
            frac.append([shift[0], shift[1], level % 1.0])
            sign.append((-1)**int(round(6 * level)))
    return np.array(frac) @ cell, np.array(sign, float)


def integer_grid(n_plane, n_axis):
    a = np.arange(-n_plane, n_plane + 1)
    b = np.arange(-n_axis, n_axis + 1)
    return np.array(np.meshgrid(a, a, b, indexing="ij")).reshape(3, -1).T


def ewald_constant(z, alpha):
    """E(moments along c) - E(moments along x), per ion."""
    pos, sign = iron_sites(z)
    d = (pos[:, None, None, :] - pos[None, :, None, :]
         + (integer_grid(3, 1) @ cell)[None, None, :, :])
    ss = np.broadcast_to((sign[:, None] * sign[None, :])[:, :, None],
                         d.shape[:3])
    r = np.linalg.norm(d, axis=-1)
    keep = r > 1e-9
    d, ss, r = d[keep], ss[keep], r[keep]
    kernel = (3 * erfc(alpha * r) / r**5 + 2 * alpha / np.sqrt(np.pi)
              * (2 * alpha**2 + 3 / r**2) * np.exp(-(alpha * r)**2) / r**2)
    real = -0.5 * np.sum(ss * (d[:, 2]**2 - d[:, 0]**2) * kernel)
    k = integer_grid(8, 20) @ (2 * np.pi * np.linalg.inv(cell).T)
    k2 = np.sum(k**2, axis=1)
    k, k2 = k[k2 > 1e-9], k2[k2 > 1e-9]
    form = np.abs(np.exp(1j * k @ pos.T) @ sign)**2
    recip = 2 * np.pi / volume * np.sum(
        (k[:, 2]**2 - k[:, 0]**2) / k2 * np.exp(-k2 / (4*alpha**2)) * form)
    return dip_unit * (real + recip) / len(sign)


K_d = ewald_constant(Z_IRON, 6.0)
ewald_shift = ewald_constant(Z_IRON, 8.0) - K_d
pos, sign = iron_sites(Z_IRON)
d = (pos[None] - pos[0] + (integer_grid(11, 4) @ cell)[:, None]).reshape(-1, 3)
s_all = np.tile(sign, len(d) // len(sign))
dist = np.linalg.norm(d, axis=1)
ok = dist > 1e-9
d, s_all, dist = d[ok], s_all[ok], dist[ok]
pair = (-1.5 * dip_unit * sign[0] * s_all
        * (d[:, 2]**2 - (d[:, 0]**2 + d[:, 1]**2) / 2) / dist**5)
K_direct = np.sum(pair * np.exp(-(dist / 2.0)**4))
shell_c = dist < 0.29
shell_layer = (dist > 0.29) & (dist < 0.30)
assert shell_c.sum() == 1 and shell_layer.sum() == 3
assert s_all[shell_c][0] == -sign[0] and np.all(s_all[shell_layer] == sign[0])
assert pair[shell_c].sum() > 0 and pair[shell_layer].sum() > 0
assert K_d > 0 and abs(ewald_shift) < 1e-6 * K_d
assert abs(K_direct / K_d - 1) < 2e-3
K_s = K_d / R_RATIO
D_ion = K_s / (S * (S - 0.5))


# ---------- crossing temperature from the closed form ----------
def crossing(r):
    """List of (T, m, y) at which Q/m^2 = r; empty if there is none."""
    top = 20 * np.polymul(np.polymul([4, 0, -1], [5, 2]), [1, 1])
    bottom = np.polymul([20, 16, -1], [20, 16, -1])
    found = []
    for root in np.roots(np.polysub(top, r * bottom)):
        if abs(root.imag) < 1e-9 and root.real > 1:
            y = np.arccosh(root.real)
            m = moments(y)[0]
            found.append((3 * m * T_N / ((S + 1) * y), m, y))
    return found


assert len(crossing(R_RATIO)) == 1
T_M, m_M, y_M = crossing(R_RATIO)[0]
T_scan = brentq(lambda T: ratio_at(T) - R_RATIO, 50, 900)
assert abs(T_scan - T_M) < 1e-5
assert not crossing(0.65) and not crossing(1.02)
T_estimate = 3 * T_N / ((S + 1) * np.log(1 / (S * (1 - R_RATIO))))
assert abs(T_estimate / T_M - 1) < 0.05

# ---------- complete mean-field free energies, all orders in anisotropy ----------
LAMBDA = 3 * KB * T_N / (S * (S + 1))


def free_energy_gap(T, ks, kd, scale=1.0):
    """F(plane) - F(axis), divided by the scale put on both anisotropies."""
    crystal = scale * ks / (S * (S - 0.5)) * Sz @ Sz

    def lowest(spin, lam):
        def f(s):
            e = np.linalg.eigvalsh(lam * s * spin + crystal) / (KB * T)
            log_z = e[-1] + np.log(np.sum(np.exp(e - e[-1])))
            return -KB * T * log_z + lam * s**2 / 2
        return minimize_scalar(f, bounds=(1e-6, S), method="bounded",
                               options={"xatol": 1e-9}).fun
    plane = lowest(Sx, LAMBDA)
    axis = lowest(Sz, LAMBDA - 2 * scale * kd / S**2)
    return (plane - axis) / scale


for T in (100, 250, 400, 600, 800):
    m, q = moments(field_at(T))
    assert abs(free_energy_gap(T, K_s, K_d, 0.01)
               - (K_s * q - K_d * m**2)) < 1e-5
for T in (100, 300, 500, 700, 900):
    assert free_energy_gap(T, K_d / 0.65, K_d, 0.01) > 0
T_full = brentq(lambda T: free_energy_gap(T, K_s, K_d), 150, 400)
assert abs(T_full - T_M) < 3
y_naive = brentq(lambda y: moments(y)[0] - 0.65, 0.01, 20)
T_naive = 3 * 0.65 * T_N / ((S + 1) * y_naive)

# ---------- neglected effects: canting, expansion, iron coordinate ----------
B_DM = 2.0
moment = G_FACTOR * S * MU_B / const.e * 1e3          # meV/T
B_E = 3 * KB * T_N / (S + 1) / (G_FACTOR * MU_B / const.e * 1e3)
cant = minimize_scalar(
    lambda f: -moment * (B_E * np.cos(2*f) + B_DM * np.sin(2*f)),
    bounds=(-0.1, 0.1), method="bounded", options={"xatol": 1e-10})
gain = (-cant.fun - moment * B_E) / 2
assert abs(gain / (moment * B_DM**2 / (4 * B_E)) - 1) < 1e-3
T_canting = crossing(R_RATIO + gain / K_s)[0][0]
EXPANSION = 1e-5
T_expand = brentq(lambda T: ratio_at(T) - R_RATIO * (1 - 3*EXPANSION*T),
                  150, 700)
z_change = ewald_constant(Z_IRON + 0.001, 6.0) / K_d - 1

# ---------- neglected effect: magnon correlations between neighbours ----------
# Two-mode test: H = a'a + b'b + g(ab + a'b') in a truncated number basis.
n_fock, g_test, beta = 20, 0.6, 3.0
low = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
a_op, b_op = np.kron(low, np.eye(n_fock)), np.kron(np.eye(n_fock), low)
ab = a_op @ b_op
number = a_op.T @ a_op
e, v = np.linalg.eigh(number + b_op.T @ b_op + g_test * (ab + ab.T))
p = np.exp(-beta * (e - e[0]))
p /= p.sum()
eps = np.sqrt(1 - g_test**2)
occ = 1 / np.expm1(beta * eps) + 0.5
assert abs(np.sum(p * np.sum(v * (number @ v), axis=0))
           - (occ / eps - 0.5)) < 1e-6
assert abs(np.sum(p * np.sum(v * (ab @ v), axis=0))
           + g_test * occ / eps) < 1e-6

W_MAX = 3 * KB * T_N / (S + 1)


def magnons(T, n=48):
    """Thermal deviation/S, nearest-pair power, loss of single-ion/pair ratio."""
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    gam = (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3
    ek = np.sqrt(1 - gam**2)
    nb = 1 / np.expm1(W_MAX * ek / (KB * T))
    dev = np.mean(nb / ek)
    corr = np.mean(gam**2 * nb / ek)
    return dev / S, 2 + corr / dev, (dev - corr) / S


T_magnon = brentq(lambda T: magnons(T)[2] - (1 - R_RATIO), 100, 400)
T_magnon_coarse = brentq(lambda T: magnons(T, 24)[2] - (1 - R_RATIO), 100, 400)
assert abs(T_magnon - T_magnon_coarse) < 0.5
assert 2 < magnons(T_magnon)[1] < magnons(95.0)[1] < 3

# ---------- output ----------
print(f"Input: S = {S}, g = {G_FACTOR}, T_N = {T_N:.0f} K, r = {R_RATIO}")
print(f"Input: a = {A_HEX:.2f} nm, c = {C_HEX:.2f} nm, z = {Z_IRON}")
print(f"Dipolar constant K_d (Ewald) = {K_d:.5f} meV per ion")
print(f"  shift on changing the Ewald splitting = {ewald_shift:.1e} meV")
print(f"  direct sum from one ion = {K_direct:.5f} meV")
print(f"  K_d per volume = {K_d*1e-3*const.e*12/(volume*1e-27)/1e6:.3f} MJ/m3")
print(f"  part of 1 antiparallel c-axis neighbour = {pair[shell_c].sum():.4f}"
      f" meV, distance {dist[shell_c][0]:.4f} nm")
print(f"  part of 3 parallel layer neighbours = {pair[shell_layer].sum():.4f}"
      f" meV, distance {dist[shell_layer][0]:.4f} nm")
print(f"Single-ion constant K_s = {K_s:.5f} meV, D = {D_ion:.5f} meV")
print(f"Net anisotropy at T = 0: K_s - K_d = {K_s-K_d:.5f} meV")
print(f"Lower limit of Q/m^2 = {low_limit} = {float(low_limit):.4f}")
print(f"Local power of Q in m: cold {local_power(12.0):.3f}, at T_M "
      f"{local_power(y_M):.3f}, near T_N {local_power(0.02):.3f}")
print(f"Crossing: w = {np.cosh(y_M):.3f}, y = {y_M:.4f}, m = {m_M:.4f}")
print(f"Morin temperature T_M = {T_M:.1f} K")
print(f"Low-temperature estimate of T_M = {T_estimate:.1f} K")
print("T (K) | m | Q | m^3 | K_s Q (meV) | K_d m^2 (meV) | difference (meV)")
for T in (100, 200, T_M, 300, 400, 600, 900):
    m, q = moments(field_at(T))
    print(f"{T:6.1f} | {m:.4f} | {q:.4f} | {m**3:.4f} | {K_s*q:.5f} | "
          f"{K_d*m*m:.5f} | {K_s*q-K_d*m*m:+.5f}")
for r in (0.70, 0.90, 0.97, 0.99):
    print(f"T_M for r = {r:.2f}: {crossing(r)[0][0]:.1f} K")
print(f"r = 0.65: number of crossings = {len(crossing(0.65))}; "
      f"pure cubic law would give {T_naive:.1f} K")
print(f"All orders, dipolar term on axis only: T_M = {T_full:.2f} K, shift {T_full-T_M:+.2f} K")
print(f"Canting: DM field {B_DM:.1f} T, exchange field {B_E:.0f} T, "
      f"gain {gain:.2e} meV")
print(f"  T_M with canting = {T_canting:.1f} K, shift {T_canting-T_M:+.1f} K")
print(f"Expansion {EXPANSION:.0e} per K in K_d only: T_M = {T_expand:.1f} K, "
      f"shift {T_expand-T_M:+.1f} K")
print(f"Iron coordinate +0.001: K_d changes by {100*z_change:+.2f} %")
dev, power, loss = magnons(T_magnon)
print(f"Magnon model: top energy {W_MAX:.1f} meV, T_M = {T_magnon:.1f} K, "
      f"shift {T_magnon-T_M:+.1f} K")
print(f"  mesh shift (24 to 48) = {T_magnon-T_magnon_coarse:+.3f} K")
print(f"  there: thermal loss of m = {dev:.4f}, pair power = {power:.3f}, "
      f"ratio loss = {loss:.4f}")
print(f"  pair power at 95 K = {magnons(95.0)[1]:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Input: S = 2.5, g = 2.0, T_N = 950 K, r = 0.98
Input: a = 0.50 nm, c = 1.37 nm, z = 0.355
Dipolar constant K_d (Ewald) = 0.14888 meV per ion
  shift on changing the Ewald splitting = -1.1e-16 meV
  direct sum from one ion = 0.14887 meV
  K_d per volume = 0.965 MJ/m3
  part of 1 antiparallel c-axis neighbour = 0.0845 meV, distance 0.2877 nm
  part of 3 parallel layer neighbours = 0.1036 meV, distance 0.2947 nm
Single-ion constant K_s = 0.15192 meV, D = 0.03038 meV
Net anisotropy at T = 0: K_s - K_d = 0.00304 meV
Lower limit of Q/m^2 = 24/35 = 0.6857
Local power of Q in m: cold 3.000, at T_M 2.966, near T_N 2.000
Crossing: w = 10.361, y = 3.0289, m = 0.9797
Morin temperature T_M = 263.4 K
Low-temperature estimate of T_M = 271.8 K
T (K) | m | Q | m^3 | K_s Q (meV) | K_d m^2 (meV) | difference (meV)
 100.0 | 0.9999 | 0.9997 | 0.9997 | 0.15187 | 0.14885 | +0.00302
 200.0 | 0.9929 | 0.9787 | 0.9787 | 0.14869 | 0.14676 | +0.00193
 263.4 | 0.9797 | 0.9406 | 0.9402 | 0.14289 | 0.14289 | +0.00000
 300.0 | 0.9689 | 0.9104 | 0.9096 | 0.13831 | 0.13977 | -0.00146
 400.0 | 0.9289 | 0.8056 | 0.8016 | 0.12239 | 0.12847 | -0.00608
 600.0 | 0.7994 | 0.5384 | 0.5109 | 0.08179 | 0.09515 | -0.01335
 900.0 | 0.3354 | 0.0794 | 0.0377 | 0.01206 | 0.01674 | -0.00468
T_M for r = 0.70: 914.7 K
T_M for r = 0.90: 477.6 K
T_M for r = 0.97: 299.1 K
T_M for r = 0.99: 217.5 K
r = 0.65: number of crossings = 0; pure cubic law would give 740.8 K
All orders, dipolar term on axis only: T_M = 262.80 K, shift -0.58 K
Canting: DM field 2.0 T, exchange field 606 T, gain 4.77e-04 meV
  T_M with canting = 250.5 K, shift -12.9 K
Expansion 1e-05 per K in K_d only: T_M = 294.7 K, shift +31.3 K
Iron coordinate +0.001: K_d changes by -4.19 %
Magnon model: top energy 70.2 meV, T_M = 245.2 K, shift -18.2 K
  mesh shift (24 to 48) = -0.000 K
  there: thermal loss of m = 0.0472, pair power = 2.576, ratio loss = 0.0200
  pair power at 95 K = 2.915
finished without a failed check
```
